Question: How low can the voltage for two-surface multipactor go, and how does it scale?

I have a niobium cavity with a gap d = 1 mm, driven at f = 2.45 GHz. For electrons that start from rest and cross in N half-periods, the lowest resonant voltage is said to be mω²d²/(q√(N²π² + 4)). This falls to zero as N grows. What limits the formula at small and large values of its parameters, and which N matters for my gap?

Answer

For electrons starting from rest, the N = 1 resonance in your gap begins at a peak voltage of 362 V. Higher orders begin lower but deliver less impact energy, so an energy threshold for multiplication cuts them off.

1. Model and dimensional analysis

Take flat walls at x = 0 and x = d and a uniform field, with no magnetic field, collisions, space charge or image force. Let m be the electron mass, q > 0 the magnitude of its charge, ω = 2πf and V₀ the peak gap voltage. The force along +x is (qV₀/d) sin θ, with θ = ωt.

An electron leaves x = 0 at θ = φ with speed v₀ normal to the wall. On impact it releases secondaries at once, with the same v₀. If the transit takes an odd number N of half-periods, the field has reversed and the secondaries repeat the flight in mirror image. This is the resonance. Write n = Nπ.

The six quantities qV₀, m, ω, d, v₀ and the speed of light c contain three dimensions, so by the Buckingham theorem they form three groups:

U = qV₀/(mω²d²),  ε = v₀/(ωd),  β = ωd/c.

Minimising over φ must therefore give V_min = (mω²d²/q) U_min(N, ε, β), in which frequency and gap enter through the product fd. Your gap has mω²d²/q = 1347 V and β = 0.0513.

2. The resonance

For Newtonian motion (β → 0), integrating twice gives

v/(ωd) = ε + U(cos φ − cos θ),
x/d = ε(θ − φ) + U[(θ − φ) cos φ − sin θ + sin φ].

Setting x = d at θ = φ + n yields

U = (1 − nε)/(n cos φ + 2 sin φ).  (1)

The denominator equals R cos(φ − φ*), with R = √(n² + 4) and tan φ* = 2/n. For ε = 0 the minimum is thus

V_min = mω²d²/(q√(N²π² + 4)) at tan φ* = 2/(Nπ).  (2)

The electron must also avoid both walls on the way. For ε = 0 and 0 < φ < π/2, its turning points have x/d = 2πkU cos φ and x/d = U[(2πk − 2φ) cos φ + 2 sin φ], with integers 1 ≤ k < N/2. Both lie between 0 and 1. Adding the increasing term ε(θ − φ) keeps every earlier position between the starting and final ones.

3. Phase and order (ε = 0)

Near the minimum, U ≈ (1/R)[1 + (φ − φ*)²/2]. For small φ, U ≈ (1/n)(1 − 2φ/n), while for small δ = π/2 − φ, U ≈ (1/2)(1 − nδ/2). The crossover is at tan φ = n/2, where the drift term n cos φ equals the oscillation term 2 sin φ.

Each crossing multiplies a small error in launch phase by

μ = −(∂x/∂φ)/(∂x/∂θ) = (n/2) tan φ.

Errors decay for 0 < φ < φ*, and the minimum itself is marginal, with μ = 1. At slightly negative φ the force pushes an electron at rest into its own wall. The stable band is therefore 1/R < U < 1/n.

For large order,

U_min = (1/n)(1 − 2/n² + …),

so V_min falls as 1/N and the band's relative width, R/n − 1 ≈ 2/n², falls as 1/N². The two terms in R² cross at n = 2, below the smallest allowed value π, so every order lies on the large-n side. The width is 18.5 % for N = 1 and 2.23 % for N = 3.

The impact speed is

v = 2Uωd cos φ = 2ωd/(n + 2 tan φ),  (3)

so the impact energy at the minimum is W = 2mω²d²n²/R⁴. For your gap:

N = 1: φ* = 32.5°, band 362 to 429 V, W = 138 eV
N = 3: φ* = 12.0°, band 140 to 143 V, W = 27.8 eV
N = 5: φ* = 7.26°, band 85.1 to 85.8 V, W = 10.6 eV

4. Emission speed

For nε < 1, equation (1) keeps its minimum at φ*, where

U_min = (1 − nε)/R,  v = ωd[2n − (n² − 4)ε]/R².

The relative voltage correction is −nε, the fraction of the gap covered by coasting. It grows with the order and cancels the whole voltage at nε = 1, that is at fd = Nv₀/2.

For nε > 1 the field must retard the electron. The minimum moves to φ* + π and equals (nε − 1)/R. This orbit is valid at least while 2U < ε, since the velocity then stays positive.

Assume a model wall with emission energy mv₀²/2 = 2 eV; results that use this value belong to the model, not to niobium. Then ε = 0.0545, and the crossover nε = 1 lies at N = 5.84. The minima become:

N = 1: 300 V, W = 125 eV
N = 3: 68.0 V, W = 15.8 eV
N = 5: 12.3 V, W = 3.55 eV

The order N = 7 is on the retarding branch, with a minimum of 12.1 V.

5. Relativity (ε = 0)

The momentum is mωdUg, with g = cos φ − cos θ, so the resonance condition becomes

1 = ∫ Ug dθ/√(1 + β²U²g²),  (4)

with θ running from φ to φ + n. For small β this reads 1 = U(n cos φ + 2 sin φ) − β²U³J/2 + …, where

J = ∫ g³ dθ = n cos³φ + 6 cos²φ sin φ + (3n/2) cos φ + 2 sin φ − (2/3) sin³φ.

Because U is stationary at φ*, the shift of the best phase first affects the minimum at order β⁴. Evaluating J at φ* gives

U_min ≈ (1 + κβ²)/R,  κ = J/(2R³) = (5n⁴/4 + 11n² + 16/3)/(n² + 4)³.

For large order κ ≈ 5/(4n²). For N = 1, κ = 0.0883, and your voltage rises by 0.0233 %, whereas the model's emission speed lowers it by 17.1 %. These two leading corrections balance at nε = κβ², or fd = (nv₀c²/κ)^(1/3)/(2π), which is 22.1 GHz·mm for N = 1.

For large β, use g ≤ θ − φ in (4). Integration gives 1 ≤ (√(1 + β²U²n²) − 1)/(Uβ²), which requires β < n and

U ≥ 2/(n² − β²).

The voltage therefore diverges as β → n, that is as fd → Nc/2, where light itself needs N half-periods to cross.

Equation (2), with its (fd)² scaling, thus holds for Nv₀/2 ≪ fd ≪ Nc/2. For N = 1 these limits are 0.419 GHz·mm (model wall) and 150 GHz·mm, and your gap has 2.45 GHz·mm.

6. Which order can multiply?

Suppose that more than one secondary per impact requires an energy of at least W₁ = mv₁²/2, and assume W₁ = 50 eV for the model wall. For Newtonian motion with ε = 0, equation (3) gives v ≤ 4fd/N, so multiplication requires

N ≤ N_max = 4fd/v₁.

No order qualifies below fd = v₁/4 = 1.05 GHz·mm, and N = 3 first qualifies at 3v₁/4 = 3.15 GHz·mm.

Equation (3) also gives V₀ = mωdv/(2q cos φ), so every multiplying orbit has

V₀ ≥ V_L = mωdv₁/(2q).

The highest allowed odd order exceeds N_max − 2, and its φ = 0 orbit has V₀ = V_L N_max/N. For large fd the lowest multiplying voltage therefore approaches V_L, with a relative excess of at most 2/(N_max − 2). Each order scales as (fd)², but the threshold over all orders becomes linear in fd.

For your gap with the model wall, N_max = 2.34, which leaves N = 1. Its lowest-voltage orbit exceeds W₁ both for emission from rest, at 362 V, and for emission at 2 eV, at 300 V.